# Circular versus linear two-photon excitation of randomly oriented rod-like chromophores: verification in Python

```python
"""Two-photon excitation of randomly oriented rod-like chromophores.

Result under test: if the two-photon tensor is S n n (n = molecular axis),
the orientation-averaged rate for unit polarization e is proportional to
(2 + |e.e|^2)/15, so circular / linear = 2/3 at equal intensity.
States: g (ground), m (intermediate), f (two-photon state); mu_gm and mu_mf are
transition dipoles along n; S = mu_gm mu_mf/(E_m - omega).
delta = two-photon cross section, excitation rate = delta * flux^2 / 2.
Internal units are Hartree atomic units unless a name carries another unit;
rate_linear and rate_one are per second, time_grid and numeric_time in fs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.spatial.transform import Rotation

pc = const.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
TIME_S = pc["atomic unit of time"][0]
FIELD_SI = pc["atomic unit of electric field"][0]
BOHR_M = pc["Bohr radius"][0]
C_AU = 1 / const.fine_structure

# Chosen round parameters, roughly typical of two-photon polymerization
wavelength_nm = 780.0
pulse_fwhm_fs = 100.0
repetition_MHz = 80.0
peak_TW_cm2 = 0.1
mu_gm, mu_mf = 3.0, 2.0
E_m_eV = 2.5
line_fwhm_eV = 0.30
pulses = 1000
reaction_yield = 0.05
viscosity_Pa_s, volume_nm3, temperature_K = 1.0, 0.5, 293.0
NA, resist_index = 1.4, 1.5

photon_J = const.h * const.c / (wavelength_nm * 1e-9)
photon_eV = photon_J / const.e
omega = photon_eV / HARTREE_EV
E_m = E_m_eV / HARTREE_EV
S = mu_gm * mu_mf / (E_m - omega)
sigma_line = line_fwhm_eV / HARTREE_EV / np.sqrt(8 * np.log(2))
g_peak = 1 / (np.sqrt(2 * np.pi) * sigma_line)

# Field envelope sin^2(pi t/T): its intensity is sin^4, with this half-height width
width_fraction = 1 - 2 * np.arcsin(2 ** -0.25) / np.pi
T_fs = pulse_fwhm_fs / width_fraction
T = T_fs * 1e-15 / TIME_S
square_time_fs = 35 / 128 * T_fs      # integral of normalized intensity squared
time_grid = np.linspace(0, T_fs, 4001)
numeric_time = np.mean(np.sin(np.pi * time_grid[:-1] / T_fs) ** 8) * T_fs
assert abs(numeric_time / square_time_fs - 1) < 1e-10

# ---- Orientation averages by symbolic integration
x = sp.symbols("x", real=True)
mean_linear = sp.integrate(x**4, (x, 0, 1))
mean_circular = sp.integrate(sp.expand((1 - x**2) ** 2 / 4), (x, 0, 1))
assert mean_circular / mean_linear == sp.Rational(2, 3)

# ---- Averages over all rotations, for arbitrary tensors and polarizations
cos_beta, weight_beta = np.polynomial.legendre.leggauss(6)
angles = 2 * np.pi * np.arange(8) / 8
al, be, ga = np.meshgrid(angles, np.arccos(cos_beta), angles, indexing="ij")
matrices = Rotation.from_euler(
    "ZYZ", np.column_stack([al.ravel(), be.ravel(), ga.ravel()])).as_matrix()
rotation_weight = np.broadcast_to(
    weight_beta[None, :, None] / 2 / 64, al.shape).ravel()


def rotation_average(tensor, polarization):
    e_mol = np.einsum("nba,b->na", matrices, polarization)
    amplitude = np.einsum("na,ab,nb->n", e_mol, tensor, e_mol)
    return np.sum(rotation_weight * abs(amplitude) ** 2)


e_lin = np.array([1, 0, 0], complex)
e_cir = np.array([1, 1j, 0]) / np.sqrt(2)
rod = np.diag([0.0, 0.0, 1.0])
for axis_ratio in (0.0, 0.3, 0.9, 1.0):
    e_ell = np.array([1, 1j * axis_ratio, 0]) / np.sqrt(1 + axis_ratio**2)
    law = (2 + abs(e_ell @ e_ell) ** 2) / 15
    assert abs(rotation_average(rod, e_ell) - law) < 1e-12
    e_mol = np.einsum("nba,b->na", matrices, e_ell)
    one_photon = np.sum(rotation_weight * abs(e_mol[:, 2]) ** 2)
    assert abs(one_photon - 1 / 3) < 1e-12


def tensor_ratio(tensor):
    H, G = np.trace(tensor) ** 2, np.trace(tensor @ tensor)
    return (3 * G - H) / (H + 2 * G)


rng = np.random.default_rng(4)
for _ in range(4):
    trial = rng.normal(size=(3, 3))
    trial = trial + trial.T
    averaged = rotation_average(trial, e_cir) / rotation_average(trial, e_lin)
    assert abs(averaged - tensor_ratio(trial)) < 1e-10
small = 1e-4
slope = (rotation_average(np.diag([small, 0, 1]), e_cir)
         / rotation_average(np.diag([small, 0, 1]), e_lin) * 1.5 - 1) / small
assert abs(slope + 5 / 3) < 2e-3
ratio_plus = tensor_ratio(np.diag([0.05, 0, 1]))
ratio_minus = tensor_ratio(np.diag([-0.05, 0, 1]))
e_imperfect = np.array([1, 0.9j, 0]) / np.sqrt(1.81)
ratio_ellipse = rotation_average(rod, e_imperfect) / rotation_average(rod, e_lin)

# ---- Cross section and rates from the derived formulas
delta_au = 16 * np.pi**3 * omega**2 * S**2 * g_peak / (5 * C_AU**2)
delta_m4s = delta_au * BOHR_M**4 * TIME_S
delta_GM = delta_m4s * 1e8 / 1e-50
intensity_SI = peak_TW_cm2 * 1e16
flux_SI = intensity_SI / photon_J
rate_linear = delta_m4s * flux_SI**2 / 2
P_linear = rate_linear * square_time_fs * 1e-15
P_circular = P_linear * float(mean_circular / mean_linear)
field_SI = np.sqrt(2 * intensity_SI / (const.epsilon_0 * const.c))
E0 = field_SI / FIELD_SI

# ---- Schroedinger equation for the three-state rod in the real fields
nodes, weights = np.polynomial.legendre.leggauss(5)
nodes, weights = (nodes + 1) / 2, weights / 2
phis = 0.3 + 2 * np.pi * np.arange(3) / 3
drive_cos, drive_sin = list(nodes), [0.0] * len(nodes)
for c_theta in nodes:
    for phi in phis:
        s_theta = np.sqrt(1 - c_theta**2)
        drive_cos.append(s_theta * np.cos(phi) / np.sqrt(2))
        drive_sin.append(s_theta * np.sin(phi) / np.sqrt(2))
drive_cos, drive_sin = np.array(drive_cos), np.array(drive_sin)
offsets = np.arange(-12, 13) * np.pi / T
strengths = np.array([0.1 * E0, E0])      # 1 percent and 100 percent intensity
shape = (2, len(drive_cos), len(offsets))
amp_cos = np.broadcast_to(
    strengths[:, None, None] * drive_cos[None, :, None], shape).ravel()
amp_sin = np.broadcast_to(
    strengths[:, None, None] * drive_sin[None, :, None], shape).ravel()
E_f = np.broadcast_to(2 * omega + offsets, shape).ravel()


def field(t):
    return np.sin(np.pi * t / T) ** 2 * (
        amp_cos * np.cos(omega * t) + amp_sin * np.sin(omega * t))


def derivative(state, f):
    out = np.empty_like(state)
    out[0] = 1j * mu_gm * f * state[1]
    out[1] = 1j * (f * (mu_gm * state[0] + mu_mf * state[2]) - E_m * state[1])
    out[2] = 1j * (mu_mf * f * state[1] - E_f * state[2])
    return out


steps = int(np.ceil(T))
dt = T / steps
state = np.zeros((3, E_f.size), complex)
state[0] = 1
f_start = field(0.0)
for step in range(steps):
    f_mid, f_end = field((step + 0.5) * dt), field((step + 1) * dt)
    k1 = derivative(state, f_start)
    k2 = derivative(state + dt / 2 * k1, f_mid)
    k3 = derivative(state + dt / 2 * k2, f_mid)
    k4 = derivative(state + dt * k3, f_end)
    state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    f_start = f_end
norm_error = np.max(abs(np.sum(abs(state) ** 2, axis=0) - 1))
assert norm_error < 2e-3
population = (abs(state[2]) ** 2).reshape(shape)
d_energy = offsets[1] - offsets[0]
spectrum_lin = np.einsum("d,sde->se", weights, population[:, :5])
spectrum_cir = np.einsum("d,sde->se", np.repeat(weights / 3, 3), population[:, 5:])
area_lin = spectrum_lin.sum(axis=1) * d_energy
area_cir = spectrum_cir.sum(axis=1) * d_energy
ratio_weak, ratio_strong = area_cir / area_lin

# Absolute excitation at 1 percent intensity, against cross section in SI units
P_dynamics = g_peak * area_lin[0]
P_formula = delta_m4s * (0.01 * flux_SI) ** 2 / 2 * square_time_fs * 1e-15
# Tolerances cover residual saturation, pulse bandwidth and time-step error
assert abs(P_dynamics / P_formula - 1) < 0.01
assert abs(ratio_weak / (2 / 3) - 1) < 0.003
assert ratio_strong > ratio_weak
saturation_loss = 1 - area_lin[1] / (1e4 * area_lin[0])
line_weight = np.exp(-offsets**2 / (2 * sigma_line**2))
bandwidth_loss = 1 - np.sum(spectrum_lin[0] * line_weight) / spectrum_lin[0].sum()

# ---- Depletion of the initiator, for the unsaturated quadratic rate and with
# each molecule's line position renewed between pulses
u, wu = np.polynomial.legendre.leggauss(40)
u, wu = (u + 1) / 2, wu / 2


def frozen_fractions(dose):
    linear = -np.sum(wu * np.expm1(-5 * dose * u**4))
    circular = -np.sum(wu * np.expm1(-5 * dose * (1 - u**2) ** 2 / 4))
    return linear, circular


def mobile_ratio(dose):
    return np.expm1(-2 * dose / 3) / np.expm1(-dose)


lin_small, cir_small = frozen_fractions(1e-3)
assert abs((1.5 * cir_small / lin_small - 1) / 1e-3 - 115 / 126) < 0.01
assert abs((1.5 * mobile_ratio(1e-3) - 1) / 1e-3 - 1 / 6) < 0.002
dose = pulses * reaction_yield * P_linear
used_lin, used_cir = frozen_fractions(dose)

# ---- Tight focus: vector plane-wave sum, uniformly filled aplanatic lens


def focal_plane(aperture, half_width=3.0, points=61):
    """Plane-integrated ratio, ratio at focus, and longitudinal share."""
    t, wt = np.polynomial.legendre.leggauss(40)
    top = np.arcsin(aperture / resist_index)
    t, wt = (t + 1) * top / 2, wt * top / 2
    p = 2 * np.pi * np.arange(96) / 96
    th, ph = [a.ravel() for a in np.meshgrid(t, p, indexing="ij")]
    apod = np.repeat(wt * np.sin(t) * np.sqrt(np.cos(t)), 96)
    radial = np.array([np.cos(th) * np.cos(ph), np.cos(th) * np.sin(ph), -np.sin(th)])
    azimuthal = np.array([-np.sin(ph), np.cos(ph), 0 * ph])
    grid = np.linspace(-half_width, half_width, points)   # in wavelength/aperture
    k_scaled = 2 * np.pi * resist_index / aperture * np.sin(th)
    wave_x = np.exp(1j * np.outer(grid, k_scaled * np.cos(ph)))
    wave_y = np.exp(1j * np.outer(grid, k_scaled * np.sin(ph)))
    totals, centres, shares = [], [], []
    for e in (e_lin, e_cir):
        vector = apod * ((e[0] * np.cos(ph) + e[1] * np.sin(ph)) * radial
                         + (-e[0] * np.sin(ph) + e[1] * np.cos(ph)) * azimuthal)
        E = np.array([(wave_x * component) @ wave_y.T for component in vector])
        power = np.sum(abs(E) ** 2, axis=0)
        rate = 2 * power**2 + abs(np.sum(E * E, axis=0)) ** 2
        totals.append(rate.sum())
        centres.append(rate[points // 2, points // 2])
        shares.append(np.sum(abs(E[2]) ** 2 * power) / np.sum(power**2))
    return totals[1] / totals[0], centres[1] / centres[0], shares


assert abs(focal_plane(0.05)[0] - 2 / 3) < 1e-3
ratio_focus, ratio_centre, z_shares = focal_plane(NA)
ratio_focus_wide = focal_plane(NA, 4.0, 101)[0]
assert abs(ratio_centre - 2 / 3) < 1e-8
assert abs(ratio_focus_wide - ratio_focus) < 2e-3

# ---- Other neglected effects
rotation_ns = viscosity_Pa_s * volume_nm3 * 1e-27 / (const.k * temperature_K) * 1e9
g_tail = g_peak * np.exp(-(E_m - omega) ** 2 / (2 * sigma_line**2))
rate_one = 2 * np.pi * (mu_gm * E0 / 2) ** 2 / 3 * g_tail / TIME_S
local_factor = ((resist_index**2 + 2) / 3) ** 4 / resist_index**2

print(f"wavelength {wavelength_nm:.0f} nm; photon energy {photon_eV:.4f} eV")
print(f"pulse intensity FWHM {pulse_fwhm_fs:.0f} fs; full sin^2 length {T_fs:.1f} fs")
print(f"repetition rate {repetition_MHz:.0f} MHz; spacing {1e3/repetition_MHz:.1f} ns")
print(f"peak intensity {peak_TW_cm2:.2f} TW/cm2; vacuum field {field_SI/1e8:.2f} MV/cm")
print(f"dipoles g-m {mu_gm:.1f}, m-f {mu_mf:.1f} atomic units")
print(f"intermediate energy {E_m_eV:.2f} eV; detuning {E_m_eV-photon_eV:.4f} eV")
print(f"two-photon energy {2*photon_eV:.4f} eV; line FWHM {line_fwhm_eV:.2f} eV")
print(f"tensor element S {S:.2f} atomic units")
print(f"peak line density {g_peak/HARTREE_EV:.3f} per eV")
print(f"linear cross section {delta_au:.2f} atomic units = {delta_GM:.1f} GM")
print(f"peak photon flux {flux_SI/1e4:.3e} per cm2 per s")
print(f"peak excitation rate, linear {rate_linear:.3e} per s")
print(f"effective squared-intensity time {square_time_fs:.2f} fs")
print(f"orientation average linear {mean_linear}, circular {mean_circular}")
print(f"excitation per pulse, linear {100*P_linear:.4f} percent")
print(f"excitation per pulse, circular {100*P_circular:.4f} percent")
print(f"intensity factor for equal rates {np.sqrt(P_linear/P_circular):.4f}")
print(f"dynamics, 1 percent intensity: circular/linear {ratio_weak:.5f}")
print(f"dynamics/formula absolute excitation {P_dynamics/P_formula:.5f}")
print(f"largest norm error in dynamics {norm_error:.1e}")
print(f"static line, full intensity: circular/linear {ratio_strong:.4f}")
print(f"static line, full intensity: linear loss {100*saturation_loss:.2f} percent")
print(f"finite pulse bandwidth loss {100*bandwidth_loss:.2f} percent")
print(f"second element +0.05 S: circular/linear {ratio_plus:.4f}")
print(f"second element -0.05 S: circular/linear {ratio_minus:.4f}")
print(f"field axis ratio 0.9: elliptical/linear {ratio_ellipse:.4f}")
print(f"pulses {pulses}; yield {reaction_yield:.2f}; dwell {pulses/repetition_MHz:.1f} us")
print(f"linear reaction dose D {dose:.4f}")
print(f"frozen: consumed linear {used_lin:.4f}, circular {used_cir:.4f}")
print(f"frozen: consumed circular/linear {used_cir/used_lin:.4f}")
print(f"reorienting: consumed linear {-np.expm1(-dose):.4f}, "
      f"circular {-np.expm1(-2*dose/3):.4f}")
print(f"reorienting: consumed circular/linear {mobile_ratio(dose):.4f}")
print(f"viscosity {viscosity_Pa_s:.1f} Pa s; molecular volume {volume_nm3:.1f} nm3")
print(f"temperature {temperature_K:.0f} K; rotation time {rotation_ns:.1f} ns")
print(f"one-photon/two-photon rate, Gaussian tail {rate_one/rate_linear:.1e}")
print(f"resist index {resist_index:.2f}; local-field rate factor {local_factor:.3f}")
print(f"numerical aperture {NA:.2f}; ratio at focal point {ratio_centre:.5f}")
print(f"focal-plane integrated circular/linear {ratio_focus:.4f}")
print(f"shift with wider, finer focal grid {ratio_focus_wide-ratio_focus:.1e}")
print(f"intensity-weighted longitudinal share: linear {z_shares[0]:.4f}, "
      f"circular {z_shares[1]:.4f}")
print("finished without a failed check")
```

It prints:

```
wavelength 780 nm; photon energy 1.5895 eV
pulse intensity FWHM 100 fs; full sin^2 length 274.7 fs
repetition rate 80 MHz; spacing 12.5 ns
peak intensity 0.10 TW/cm2; vacuum field 8.68 MV/cm
dipoles g-m 3.0, m-f 2.0 atomic units
intermediate energy 2.50 eV; detuning 0.9105 eV
two-photon energy 3.1791 eV; line FWHM 0.30 eV
tensor element S 179.33 atomic units
peak line density 3.131 per eV
linear cross section 49.40 atomic units = 93.7 GM
peak photon flux 3.927e+29 per cm2 per s
peak excitation rate, linear 7.224e+10 per s
effective squared-intensity time 75.11 fs
orientation average linear 1/5, circular 2/15
excitation per pulse, linear 0.5426 percent
excitation per pulse, circular 0.3617 percent
intensity factor for equal rates 1.2247
dynamics, 1 percent intensity: circular/linear 0.66670
dynamics/formula absolute excitation 0.99995
largest norm error in dynamics 3.6e-05
static line, full intensity: circular/linear 0.6957
static line, full intensity: linear loss 6.72 percent
finite pulse bandwidth loss 0.40 percent
second element +0.05 S: circular/linear 0.6130
second element -0.05 S: circular/linear 0.7240
field axis ratio 0.9: elliptical/linear 0.6703
pulses 1000; yield 0.05; dwell 12.5 us
linear reaction dose D 0.2713
frozen: consumed linear 0.1943, circular 0.1596
frozen: consumed circular/linear 0.8212
reorienting: consumed linear 0.2376, circular 0.1654
reorienting: consumed circular/linear 0.6963
viscosity 1.0 Pa s; molecular volume 0.5 nm3
temperature 293 K; rotation time 123.6 ns
one-photon/two-photon rate, Gaussian tail 5.3e-09
resist index 1.50; local-field rate factor 1.790
numerical aperture 1.40; ratio at focal point 0.66667
focal-plane integrated circular/linear 0.7341
shift with wider, finer focal grid 5.8e-07
intensity-weighted longitudinal share: linear 0.1265, circular 0.1101
finished without a failed check
```
